Electrorotation of a Leaky Sphere: Torque, Peak Frequency and Direction

**A sphere that differs from its liquid in conduction alone**

Take a sphere of radius a in a liquid of the same permittivity ε. The liquid insulates and the sphere has conductivity σ. A uniform field of constant magnitude E turns at angular frequency ω about the z axis. Let e₁ be the unit vector along the field and e₂ = ẑ×e₁ the unit vector a quarter turn ahead of it. Then

E = E e₁, de₁/dt = ω e₂, de₂/dt = −ω e₁.

Current in the sphere brings charge to its surface, where it stops. With n the outward normal, write the surface charge density as q·n, where q is a vector uniform over the sphere. Because the permittivity is the same everywhere, this charge simply adds a field −q/(3ε) inside. The current reaching the surface is therefore

dq/dt = σ(E − q/3ε).

The charge relaxes in the time τ = 3ε/σ towards 3εE. Since the field keeps turning, the charge lags. Put q = α e₁ − β e₂ and s = ωτ. The left side times τ is αs e₂ + βs e₁, so the two components give

βs = 3εE − α, αs = β,

and hence α = 3εE/(1+s²), β = 3εE s/(1+s²).

The applied field pulls on charge (q·n)dA with lever arm a n. As the integral of n_i n_j over the surface is (4π/3)a² δ_ij, the torque is (4π/3)a³ q×E. Here e₂×e₁ = −ẑ, so q×E = βE ẑ and

T = 4πεa³E² s/(1+s²).

The lagging charge is dragged after the field. The torque vanishes for slow fields, because the charge keeps up, and for fast ones, because little charge gathers. It is largest at s = 1.

Now exchange the roles: the sphere insulates and the liquid conducts. Current in the liquid is blocked by the sphere. The normal field just outside is n·(E + 2q/3ε), and current flowing outwards removes charge:

dq/dt = −σ(E + 2q/3ε).

The relaxation time is 3ε/(2σ) and the target is −(3/2)εE. The charge has the opposite sign and lags in the same way, so the torque is −½ times the previous expression, with the new τ. The sphere is driven against the field.

**The general problem**

Let the sphere have permittivity ε_p and conductivity σ_p, and the liquid ε_m and σ_m. Both are uniform, isotropic and ohmic. The applied field is uniform and quasi-static, and the sphere is held still. The result is

T = 4πε_m a³E² ΔK ωτ/(1+ω²τ²), (1)

τ = (ε_p+2ε_m)/(σ_p+2σ_m), (2)

ΔK = 3(σ_pε_m − σ_mε_p)/[(σ_p+2σ_m)(ε_p+2ε_m)]. (3)

Positive T follows the field.

**First derivation: charge on the interface**

Inside a uniform medium, Gauss's law gives ∇·(εE) = ρ and charge conservation gives ∂ρ/∂t = −∇·(σE) = −(σ/ε)ρ. Bulk charge dies out, so the lasting free charge sits at the interface. The potential obeys Laplace's equation on both sides, and a uniform applied field excites a uniform field inside and a dipole field outside:

inside: E_i = E − P,
outside: E + (a³/r³)[3n(n·P) − P].

The vector P has the unit of a field. At r = a the tangential part of both expressions is that of E − P, as continuity of the potential demands. The normal component outside is n·(E+2P).

The free surface charge q·n is the jump of the normal displacement:

q = ε_m(E+2P) − ε_p(E−P) = (ε_p+2ε_m)P − (ε_p−ε_m)E.

Solving for P,

P = [q + (ε_p−ε_m)E]/(ε_p+2ε_m). (4)

Current arrives from inside and leaves to the outside:

dq/dt = σ_p(E−P) − σ_m(E+2P) = (σ_p−σ_m)E − (σ_p+2σ_m)P. (5)

Insert (4). The term in q is −q(σ_p+2σ_m)/(ε_p+2ε_m) = −q/τ. The coefficient of E has the denominator ε_p+2ε_m and the numerator

(σ_p−σ_m)(ε_p+2ε_m) − (σ_p+2σ_m)(ε_p−ε_m)
= σ_pε_p + 2σ_pε_m − σ_mε_p − 2σ_mε_m − σ_pε_p + σ_pε_m − 2σ_mε_p + 2σ_mε_m
= 3(σ_pε_m − σ_mε_p).

With definition (3), equation (5) becomes

τ dq/dt = GE − q, G = (ε_p+2ε_m)ΔK. (6)

This is the equation of the opening case with 3ε replaced by G. Its steady solution is therefore q = α e₁ − β e₂ with

β = GE s/(1+s²), s = ωτ.

For the torque, consider the electric force on unit area of interface. The normal force passes through the centre and has no lever arm. The tangential force is the jump of D_n E_t, where D_n is the normal displacement and E_t the tangential field. As E_t is continuous, this equals (q·n)E_t: the tangential field pulls on the free charge. In the bulk there is no free charge, and D is parallel to E, so no torque acts there. The same surface integral as before gives

T = (4π/3)a³ q×E_i.

The field is now E_i = E − P, and by (4) P contains q, which drops out of the cross product, and E. Hence

q×E_i = [1 − (ε_p−ε_m)/(ε_p+2ε_m)] q×E = [3ε_m/(ε_p+2ε_m)] q×E.

With q×E = βE ẑ,

T = 4πε_m a³ [G/(ε_p+2ε_m)] E² s/(1+s²),

which is (1), since G/(ε_p+2ε_m) = ΔK.

**Peak and direction**

The derivative of s/(1+s²) is (1−s²)/(1+s²)². It vanishes at s = 1, where the function is ½. The magnitude of the torque thus peaks at ω = 1/τ, with the value

|T|_max = 2πε_m a³E²|ΔK|. (7)

This is an angular frequency; the generator is set to 1/(2πτ). Well below the peak the torque grows as ω, and well above it falls as 1/ω.

Let τ_p = ε_p/σ_p and τ_m = ε_m/σ_m be the charge relaxation times of the two materials. The numerator of (3) contains

σ_pε_m − σ_mε_p = ε_pε_m(1/τ_p − 1/τ_m).

The torque follows the field if τ_p < τ_m, opposes it if τ_p > τ_m, and is zero if the times are equal. The reason can be seen at an interface that carries no charge yet. The normal displacement D_n is then continuous. The current density is D_n/τ_p on the inside and D_n/τ_m on the outside, so charge gathers at the rate D_n(1/τ_p − 1/τ_m). If the sphere relaxes faster, positive charge gathers on the side to which the field points, and the field drags it round. If the liquid relaxes faster, the charge has the other sign and the lagging pattern is pushed back.

Conductivity alone does not settle the direction. If σ_p exceeds σ_m but ε_p exceeds ε_m by a larger factor, the better conductor turns against the field.

The peak is governed by neither τ_p nor τ_m separately. Writing ε = στ for each material in (2),

τ = (σ_pτ_p + 2σ_mτ_m)/(σ_p+2σ_m). (8)

The interfacial time is a weighted mean of the two and lies between them.

**Second derivation: complex response and stress in the liquid**

In the steady state every field oscillates at ω. Use the time factor e^{+iωt}, so that the rotating field is the real part of E(x̂−iŷ)e^{iωt}. Conduction and displacement currents add to κE, where κ = σ + iωε. The total current has no divergence, so its normal component is continuous, and no surface charge need be named:

κ_p(E−P) = κ_m(E+2P).

Collecting P gives P = KE with

K = (κ_p−κ_m)/(κ_p+2κ_m).

Its low- and high-frequency limits are

K₀ = (σ_p−σ_m)/(σ_p+2σ_m), K_∞ = (ε_p−ε_m)/(ε_p+2ε_m).

Divide numerator and denominator of K by σ_p+2σ_m. The denominator becomes 1+iωτ. In the numerator, (ε_p−ε_m)/(σ_p+2σ_m) = K_∞τ. Thus

K = (K₀ + iωτK_∞)/(1+iωτ) = K_∞ + (K₀−K_∞)/(1+iωτ).

Over a common denominator, K₀−K_∞ has the numerator already expanded above, 3(σ_pε_m−σ_mε_p), and so equals ΔK. The imaginary part is

Im K = −ΔK ωτ/(1+ω²τ²). (9)

Now draw a sphere of radius r ≥ a in the liquid and add up the electric stress on it. The tangential stress is ε_m E_n E_t. With c = a³/r³, the normal field is n·(E+2cP), and n×(total field) = n×(E−cP). The torque is

T = ε_m r (4π/3)r² (E+2cP)×(E−cP).

In the product, E×E and P×P vanish. The rest is −cE×P + 2cP×E = 3cP×E, so

T = 4πε_m a³ P×E. (10)

The radius r has dropped out: the liquid between the two surfaces takes up no electric torque. Isotropic pressure, including any from electrostriction, acts along n and does not contribute.

Multiplying x̂−iŷ by i gives ix̂+ŷ. The real part of this times e^{iωt} is −x̂ sin ωt + ŷ cos ωt = e₂. A factor i therefore turns the vector a quarter turn ahead, and

P = E(Re K e₁ + Im K e₂).

Then P×E = −E² Im K ẑ, and

T = −4πε_m a³E² Im K.

With (9) this is (1) again. The torque is steady at every instant, so no time average is needed.

**What each derivation assumes**

Both need uniform, isotropic, ohmic materials, a uniform applied field and a charged layer much thinner than the sphere.

The first follows the charge in time. It needs no periodic field, and equation (6) holds for any E(t) acting on a held sphere. It also shows where the force acts. In return it needs a sharp interface and the field inside.

The second assumes a steady oscillation and linear response. It uses the interior solely through K, so (10) also serves a sphere built of concentric layers, once its K is known. It finds the torque on all that lies within the surface r, which is the torque on the particle because the liquid carries no bulk charge. In a thick double layer this would fail.

**When the sphere is free to turn**

Let the sphere spin at Ω about z. Its surface carries the charge along, which adds Ω×q to the right side of (5). The stirred liquid still has no bulk charge, since charge decays in each moving element. Seen from the sphere, the field turns at ω−Ω, so (1) holds with ω replaced by ω−Ω.

The drag follows from the slow flow u = a³Ω×r/r³. This is the curl of a³Ω/r, so it has no divergence. Since 1/r is harmonic, it satisfies Stokes' equation without a pressure, and on the surface it matches the sphere's motion. Its speed is Ωa³ sin θ/r², and at r = a the shear stress is ηr d(u/r)/dr = −3ηΩ sin θ, with η the viscosity. The lever arm is a sin θ, and the integral of sin²θ over the surface is (8π/3)a². The drag torque therefore has magnitude 8πηa³Ω. Balancing it against the electric torque gives

2ηΩ = ε_mE²ΔK (ω−Ω)τ/[1+(ω−Ω)²τ²]. (11)

If Ω is far below both ω and 1/τ, the slip can be dropped, and the peak spin is ε_mE²|ΔK|/(4η). The radius has cancelled; it can return through σ_p.

A static field is a second limit. With ω = 0 and Ω ≠ 0, equation (11) reduces to

1 + Ω²τ² = −ε_mE²ΔKτ/(2η).

This needs ΔK < 0 and a field above

E_Q = [2η/(ε_m|ΔK|τ)]^½. (12)

Above E_Q, a sphere that relaxes more slowly than its liquid has a steady rotation in either sense, Ωτ = ±(E²/E_Q²−1)^½. This is Quincke rotation.

**A titania sphere in two waters**

Consider a polycrystalline TiO2 sphere with a = 5.0 µm in water at 298 K, in a field of 0.10 kV/cm. Rough typical values are relative permittivities of 100 for the sphere and 78 for water, and a viscosity of 0.90 mPa s. The leakage is taken to run along the surface, with a conductance K_s = 1.0 nS, and bulk conduction is neglected.

Such a skin fits the model. Its surface current is K_s times the tangential part of E_i. The surface divergence of a constant vector is zero and that of n is 2/a, so the tangential part, E_i − n(n·E_i), has divergence −(2/a)n·E_i. The skin thus supplies charge at the rate (2K_s/a)n·E_i, just as a bulk conductivity σ_p = 2K_s/a would. Here that is 4.0 µS/cm, and τ_p = 2.21 µs.

K_s is held fixed while the water is changed. In very dilute water, σ_m = 1.0 µS/cm and τ_m = 6.91 µs. In slightly saltier water, σ_m = 20 µS/cm and τ_m = 0.345 µs. Equation (8) gives

dilute: τ = (4×2.21 + 2×6.91)/6 = 3.78 µs,
salted: τ = (4×2.21 + 40×0.345)/44 = 0.515 µs.

The peaks, at 1/(2πτ), lie at 42 kHz and 309 kHz. The permittivities give K_∞ = 22/256 = 0.086 in both waters, so

dilute: ΔK = 3/6 − 0.086 = 0.414,
salted: ΔK = −16/44 − 0.086 = −0.450.

Equation (7) then gives peak torques of 22 pN µm with the field and 24 pN µm against it. Division by 8πηa³ gives 76 rpm and −82 rpm. Away from the peaks the spins are:

- 10 kHz: 34 rpm dilute, −5.3 rpm salted
- 100 kHz: 54 rpm dilute, −48 rpm salted
- 1000 kHz: 6.4 rpm dilute, −46 rpm salted

The direction reverses where τ_m = τ_p, at σ_m = 4.0×78/100 = 3.1 µS/cm. Between 3.1 and 4.0 µS/cm the sphere conducts better than the water and yet turns against the field.

Slip is negligible here: the spin is about 3×10⁻⁵ of the peak angular frequency in dilute water, and less in the salted. Quincke rotation in the salted water would need 34 kV/cm by (12), over three hundred times the field applied. This is a formal threshold only: a steady field of that size would heat the water by about 5 K per millisecond.

**The model beside a real cell**

Fields near 0.1 kV/cm, frequencies from kilohertz to megahertz and micrometre particles are usual in laboratory electrorotation. Both waters are purer than tap water. The least certain input is K_s, which depends on the surface and the dissolved salt; in a real suspension it would not stay fixed as salt is added. The diffuse double layer alone cannot supply 1 nS here: at a zeta potential of 50 mV it gives about 0.02 nS in the dilute water and 0.08 nS in the salted. The value chosen presumes conduction in a bound layer at the surface, and the rotation with the field in dilute water depends on it. The assumption most plainly broken is that of unbounded liquid. With rough densities of 4.2 and 1.0 g/cm³, Stokes' law gives a settling speed of about 0.2 mm/s, so the sphere soon rests on the floor. For a vertical axis, the floor acts to leading order like an image sphere spinning the other way at distance 2a. Its swirl at the sphere's centre is (1/2)³ of Ω, which by itself adds about 12% to the drag and lowers the spin by about a tenth. These are lower estimates: the added drag strengthens the image in turn, and so close to the floor further reflections count as well. With all of them summed, the drag at contact is ζ(3) = 1.20 times the free value, and the spin falls by about a sixth. Contact friction and the distortion of the field by the floor come on top and are not estimated.

Rutile crystals are anisotropic, with relative permittivities of roughly 86 and 170 across and along the axis. Putting these values into the isotropic formula shows the sensitivity, though it does not solve the problem of a single crystal. The dilute peak moves from 45 kHz and 86 rpm to 33 kHz and 40 rpm; the salted one moves from 327 kHz and −73 rpm to 243 kHz and −118 rpm. A larger ε_p raises K_∞, which weakens a positive ΔK and strengthens a negative one.

The double-layer thickness, estimated as (Dε_m/σ_m)^½ with an ion diffusivity D of 2000 µm²/s, is about 120 nm in the dilute water and 26 nm in the salted, or 2.4% and 0.5% of the radius. These values suit a salt such as KCl; if the 1.0 µS/cm came from dissolved CO2, with its fast protons, the dilute layer would be nearer 190 nm. Spreading the surface conductance evenly over this thickness of liquid, instead of an infinitely thin skin, raises the peak torque on the sphere and the layer together by about 5% in the dilute water and by less than 1% in the salted. The spin need not rise with it: part of this torque acts on the liquid, where it turns the sphere less effectively than a torque on the sphere itself. Flows driven within this layer are left out, and their effect on the spin is not computed. If the skin current is carried by counter-ions that exchange with the liquid, it also changes the salt concentration around the sphere. This effect is centred near D/(2πa²) = 13 Hz, far below both peaks, but it fades only as the inverse square root of frequency, and it grows with K_s/(σ_m a), which is 2 in the dilute water and 0.1 in the salted. The ohmic model leaves it out. It can lower the dilute value at 10 kHz by about a tenth or more, depending on how the layer is modelled; in the salted water the change is a few per cent at 10 kHz and under 1% at the peak. Joule heating across a gap L = 200 µm between walls at fixed temperature, σ_mE²L²/(8k) with heat conductivity k = 0.6 W/(m K), is below 2 mK.
